# Scharfetter-Gummel drift-diffusion for a Schottky contact with finite emission velocity: verification in Python

```python
"""Schottky contact: drift-diffusion with Scharfetter-Gummel (SG) edge fluxes.

Result under test: with the contact condition J = q vR (n0 - neq) the scheme
gives zero current at zero bias and one and the same current on all edges at
any bias, on any mesh, up to rounding; and J equals the resistor-chain sum
    J = S / (exp(-u0)/v + sum 1/G_i),   S = 1 - exp(-V/Vt).
Scaled symbols: u potential/Vt, n density/donors, x position/Debye length,
v = vR*LD/D, J in units q*D*N/LD, s = 1 - n*exp(-u), G_i edge conductance.
Metal at x = 0, ohmic contact at the far end, V = metal voltage.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import dawsn

q, kB, hbar, me, eps0 = sc.e, sc.k, sc.hbar, sc.m_e, sc.epsilon_0
EPS = np.finfo(float).eps

# Rough values, regime of Nb-doped SrTiO3 (inputs)
donors = 1e18 * 1e6          # 1/m^3
eps_r = 300.0                # static relative permittivity
eps_opt = 5.0                # optical relative permittivity
mobility = 6e-4              # m^2/Vs
mass = 1.5                   # isotropic band mass / electron mass
bands = 3                    # equivalent bands
mass_ratio = 10.0            # heavy/light mass, for the anisotropy estimate
length = 400e-9              # m
phi_high, phi_low = 0.9, 0.7  # eV, high- and low-resistance state
V_read = 0.2                 # V
field_sat = 0.4e8            # V/m, scale of dielectric saturation
gap = 3.2                    # eV
kappa, radius = 10.0, 50e-6  # W/mK and m, for self-heating
M = 400                      # mesh intervals


def device(barrier, T):
    Vt = kB * T / q
    Nc = 2 * bands * (mass * me * kB * T / (2 * np.pi * hbar**2))**1.5
    vR = np.sqrt(kB * T / (2 * np.pi * mass * me))
    D = mobility * Vt
    LD = np.sqrt(eps_r * eps0 * Vt / (q * donors))
    return SimpleNamespace(T=T, Vt=Vt, Nc=Nc, vR=vR, D=D, LD=LD,
                           vbi=barrier / Vt - np.log(Nc / donors),
                           v=vR * LD / D, unit=q * D * donors / LD * 1e-4)


def bern(z):
    z = np.asarray(z, float)
    safe = np.where(z == 0, 1.0, z)
    return np.where(z == 0, 1.0, safe / np.expm1(safe))


def solve_chain(left, right, rate, source, end):
    """Equal fluxes right*y[i+1]-left*y[i]; contact flux rate*(y0-source)."""
    ab = np.zeros((3, len(left) + 1))
    ab[0, 1:] = -right
    ab[1, 0] = rate + left[0]
    ab[1, 1:-1] = right[:-1] + left[1:]
    ab[1, -1] = 1.0
    ab[2, :-2] = -left[:-1]
    b = np.zeros(len(left) + 1)
    b[0], b[-1] = rate * source, end
    return solve_banded((1, 1), ab, b)


def poisson(u, s, h):
    """Newton solution of u'' = exp(u)(1-s) - 1 with fixed end values."""
    u = u.copy()
    cell = 0.5 * (h[:-1] + h[1:])
    for _ in range(80):
        n = (np.exp(u) * (1 - s))[1:-1]
        F = np.diff(np.diff(u) / h) + cell * (1 - n)
        ab = np.zeros((3, len(n)))
        ab[0, 1:] = 1 / h[1:-1]
        ab[1] = -1 / h[:-1] - 1 / h[1:] - cell * n
        ab[2, :-1] = 1 / h[1:-1]
        du = solve_banded((1, 1), ab, -F)
        u[1:-1] += du
        if np.max(np.abs(du)) < 1e-8:
            return u
    raise RuntimeError("Poisson iteration did not converge")


def conductance(u, h):
    return np.exp(u[:-1]) * bern(-np.diff(u)) / h


def solve_device(dev, V, M):
    t = np.linspace(0, 1, M + 1)
    x = length / dev.LD * np.expm1(3 * t) / np.expm1(3)
    h = np.diff(x)
    u0 = V / dev.Vt - dev.vbi
    S = -np.expm1(-V / dev.Vt)
    u = -0.5 * np.clip(np.sqrt(-2 * u0) - x, 0, None)**2
    u[0], u[-1] = u0, 0.0
    s = np.zeros(M + 1)
    for loop in range(1, 61):
        u_new = poisson(u, s, h)
        change = np.max(np.abs(u_new - u))
        u = u_new
        G = conductance(u, h)
        s = solve_chain(G, G, dev.v * np.exp(u0), S, 0.0)
        if change < 1e-9:
            break
    else:
        raise RuntimeError("Gummel iteration did not converge")
    edge = -G * np.diff(s)
    return SimpleNamespace(x=x, h=h, u=u, s=s, G=G, S=S, u0=u0, edge=edge,
                           J=edge.mean(), loops=loop)


def density_solution(dev, sol, scheme="SG", neq_factor=1.0):
    """Solve directly for densities; return n, edge fluxes, contact flux."""
    d = np.diff(sol.u)
    if scheme == "SG":
        left, right = bern(-d) / sol.h, bern(d) / sol.h
    else:
        left, right = (1 + d / 2) / sol.h, (1 - d / 2) / sol.h
    neq = np.exp(-dev.vbi) * neq_factor
    n = solve_chain(left, right, dev.v, neq, 1.0)
    gross = np.max(np.abs(left * n[:-1]))
    return n, right * n[1:] - left * n[:-1], dev.v * (n[0] - neq), gross


def spread(j):
    return (j.max() - j.min()) / abs(j.mean())


high, low = device(phi_high, 300.0), device(phi_low, 300.0)

# Emission velocity: one-way flux of a Maxwell distribution per unit density
vth = np.sqrt(kB * high.T / (mass * me))
flux = quad(lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi), 0, 40)[0]
assert abs(flux * vth / high.vR - 1) < 1e-8

# SG flux: integrate n' = g n + j across one edge and land on the far density
g_test, na, nb = 3.0, 0.7, 2.0
j_test = float(bern(g_test) * nb - bern(-g_test) * na)
run = solve_ivp(lambda x, n: g_test * n + j_test, (0, 1), [na],
                rtol=1e-11, atol=1e-12)
assert abs(run.y[0, -1] - nb) < 1e-7

# Equilibrium, density form
eq = solve_device(high, 0.0, M)
n_eq, edge_eq, contact_eq, gross_eq = density_solution(high, eq)
one_way = high.v * np.exp(-high.vbi)
assert np.max(np.abs(n_eq / np.exp(eq.u) - 1)) < 1e-10
assert np.max(np.abs(edge_eq)) < 4 * M * EPS * gross_eq
assert abs(contact_eq) < 1e-10 * one_way

# Central differences give a false equilibrium current on the same mesh
eq100 = solve_device(high, 0.0, 100)
central = density_solution(high, eq100, "central")[2] / one_way
sg100 = density_solution(high, eq100)[2] / one_way
assert abs(central) > 1e-4 and abs(sg100) < 1e-10

# Barrier used in neq 10 meV lower than the one used in the potential
r = np.exp(0.010 / high.Vt)
false_J = density_solution(high, eq, neq_factor=r)[2]
chain_R = np.exp(-eq.u0) / high.v + np.sum(1 / eq.G)
assert abs(false_J / ((1 - r) / chain_R) - 1) < 1e-8

# Steady state at read bias: uniformity, resistor sum, density road
read = solve_device(high, V_read, M)
series = read.S / (np.exp(-read.u0) / high.v + np.sum(1 / read.G))
n_rd, edge_rd, contact_rd, gross_rd = density_solution(high, read)
assert spread(read.edge) < 4 * M * M * EPS
assert abs(read.J / series - 1) < 1e-9
assert abs(contact_rd / series - 1) < 1e-9
assert np.ptp(edge_rd) < 8 * M * EPS * gross_rd

# Small reverse bias: rounding in the density form becomes visible
rev = solve_device(high, -0.2, M)
edge_rev = density_solution(high, rev)[1]
assert spread(rev.edge) < 4 * M * M * EPS
assert spread(edge_rev) > 100 * spread(rev.edge)

# Potential changed by 1e-8 after the continuity solve
u_stale = read.u + 1e-8 * np.sin(3 * np.pi * read.x / read.x[-1])
d = np.diff(u_stale)
stale_n = (bern(d) * n_rd[1:] - bern(-d) * n_rd[:-1]) / read.h
stale_s = -conductance(u_stale, read.h) * np.diff(read.s)
stale_n_rel = np.ptp(stale_n) / read.J
assert spread(stale_s) < 1e-7 and stale_n_rel > 1000 * spread(stale_s)

# Positivity on a coarse mesh at strong reverse bias, both on the SG potential
coarse_rev = solve_device(high, -1.0, 25)
n_sg = density_solution(high, coarse_rev)[0]
n_cd = density_solution(high, coarse_rev, "central")[0]
assert n_sg.min() > 0 and n_cd.min() < 0

# Continuum reference by collocation, and order of mesh convergence
guess = solve_device(high, V_read, 100)
u0, S, v = guess.u0, guess.S, high.v


def ode(x, y, p):
    return np.vstack((y[1], np.exp(y[0]) * (1 - y[2]) - 1,
                      -p[0] * np.exp(u0 - y[0])))


def ends(a, b, p):
    return np.array([a[0] - u0, b[0], a[2] - (S - p[0] / v), b[2]])


start = np.vstack((guess.u, np.gradient(guess.u, guess.x), guess.s))
ref = solve_bvp(ode, ends, guess.x, start, p=[guess.J * np.exp(-u0)],
                tol=1e-8, max_nodes=30000)
assert ref.success
J_ref = ref.p[0] * np.exp(u0)
meshes = [25, 100, 200, 400]
sols = [solve_device(high, V_read, m) for m in meshes]
errs = [w.J / J_ref - 1 for w in sols]
order = np.log2(abs(errs[2] / errs[3]))
assert 1.7 < order < 2.3 and abs(errs[3]) < 1e-3
assert abs(errs[0]) > 1e5 * spread(sols[0].edge)


# Closed form with depletion potential
def surface_field(dev, V):
    return np.sqrt(2 * (dev.vbi - V / dev.Vt - 1))


def closed_form(dev, V):
    E = surface_field(dev, V)
    R = 1 / dev.v + np.sqrt(2) * dawsn(E / np.sqrt(2))
    return np.exp(-dev.vbi) * np.expm1(V / dev.Vt) / R


biases = [-1.0, -0.2, 0.1, 0.2, 0.3, 0.4]
curve = [solve_device(high, V, M) for V in biases]
worst = max(abs(closed_form(high, V) / w.J - 1) for V, w in zip(biases, curve))
assert worst < 1e-3
for V, w in zip(biases, curve):
    slope = (w.u[1] - w.u[0]) / w.h[0] + w.h[0] / 2
    assert abs(slope / surface_field(high, V) - 1) < 1e-3

# Emission and diffusion in series
fast = SimpleNamespace(**{**vars(high), "v": 1e9})
J_diff = solve_device(fast, V_read, M).J
J_emis = high.v * np.exp(read.u0) * read.S
assert abs(read.J * (1 / J_diff + 1 / J_emis) - 1) < 1e-6

low_read = solve_device(low, V_read, M)
assert abs(closed_form(low, V_read) / low_read.J - 1) < 1e-3
J_high, J_low = read.J * high.unit, low_read.J * low.unit
hot = device(phi_high, 358.0)
J_hot = solve_device(hot, V_read, M).J * hot.unit

# ---- output ----
print(f"inputs: N={donors/1e6:.1e} cm^-3, eps_r={eps_r:.0f}, "
      f"mu={mobility*1e4:.0f} cm2/Vs, m={mass} me")
print(f"bands={bands}, L={length*1e9:.0f} nm, T={high.T:.0f} K, "
      f"barriers={phi_high}, {phi_low} eV, read={V_read} V")
print(f"thermal voltage = {high.Vt*1e3:.3f} mV")
print(f"Nc = {high.Nc/1e6:.3e} cm^-3")
print(f"emission velocity vR = {high.vR*100:.3e} cm/s")
print(f"Debye length = {high.LD*1e9:.2f} nm; scaled v = {high.v:.2f}")
print(f"current unit qDN/LD = {high.unit:.3e} A/cm2")
print(f"Vbi high, low = {high.vbi*high.Vt:.4f}, {low.vbi*low.Vt:.4f} V")
print(f"mesh M={M}: first, last spacing = {read.h[0]*high.LD*1e9:.3f}, "
      f"{read.h[-1]*high.LD*1e9:.2f} nm; Gummel loops {read.loops}")
print(f"V=0: one-way emission current = {one_way*high.unit:.3e} A/cm2")
print(f"V=0: largest edge |J|, density form = "
      f"{np.max(np.abs(edge_eq))*high.unit:.1e} A/cm2")
print(f"V=0: rounding unit eps*gross flux = "
      f"{EPS*gross_eq*high.unit:.1e} A/cm2")
print(f"V=0: contact J / one-way = {contact_eq/one_way:.1e}")
print(f"V=0, M=100: contact J / one-way: SG {sg100:.1e}, "
      f"central {central:.3e}")
print(f"V=0: false J for 10 meV mismatch = {false_J*high.unit:.3e} A/cm2")
print(f"read: J = {J_high:.5e} A/cm2, resistor sum = "
      f"{series*high.unit:.5e} A/cm2")
print(f"read: relative spread, s form {spread(read.edge):.1e}, "
      f"density form {spread(edge_rd):.1e}")
print(f"-0.2 V: relative spread, s form {spread(rev.edge):.1e}, "
      f"density form {spread(edge_rev):.1e}")
print(f"stale u (1e-8): spread/J, s form {spread(stale_s):.1e}, "
      f"density form {stale_n_rel:.1e}")
print(f"-1 V, M=25: lowest n/N, SG {n_sg.min():.1e}, "
      f"central {n_cd.min():.1e}")
print(f"collocation J = {J_ref*high.unit:.6e} A/cm2")
for m, w, e in zip(meshes, sols, errs):
    print(f"M={m}: J error {e:.2e}, spread {spread(w.edge):.1e}")
print(f"mesh order = {order:.3f}")
for V, w in zip(biases, curve):
    print(f"high state V={V:+.1f} V: J = {w.J*high.unit:.4e} A/cm2")
print(f"closed form: worst relative difference = {worst:.1e}")
print(f"pure emission J / J = {J_emis/read.J:.3f}; "
      f"infinite vR J / J = {J_diff/read.J:.3f}")
print(f"low state read J = {J_low:.4e} A/cm2; on/off = {J_low/J_high:.1f}")
print(f"exp(barrier change/kT) = {np.exp((phi_high-phi_low)/high.Vt):.1f}")

# Effects left out
light = mass / mass_ratio**(1 / 3)
heavy = light * mass_ratio
for V in (V_read, -1.0):
    E = surface_field(high, V)
    F = E * high.Vt / high.LD
    lower = [np.sqrt(q * F / (4 * np.pi * e * eps0)) for e in (eps_r, eps_opt)]
    c = 4 * np.sqrt(2 * light * me) * (kB * high.T)**1.5 / (3 * hbar * q * F)
    bend = high.vbi - V / high.Vt
    tunnel = quad(lambda z: np.exp(z - c * z**1.5), 0, bend, limit=200)[0]
    Rd = np.sqrt(2) * dawsn(E / np.sqrt(2))
    gain = (1 / high.v + Rd) / (1 / (high.v * (1 + tunnel)) + Rd) - 1
    drop = 1 - 1 / np.sqrt(1 + (F / field_sat)**2)
    print(f"V={V:+.1f} V: surface field = {F/1e8:.4f} MV/cm, "
          f"diffusion velocity = {high.D/high.LD/Rd*100:.3e} cm/s")
    print(f"  image lowering static, optical = {lower[0]*1e3:.1f}, "
          f"{lower[1]*1e3:.1f} meV")
    print(f"  exp(lowering/kT) static, optical = "
          f"{np.exp(lower[0]/high.Vt):.2f}, {np.exp(lower[1]/high.Vt):.2f}")
    print(f"  WKB tunnelling (light mass) adds {tunnel*100:.0f} % to emission, "
          f"{gain*100:.1f} % to J if only vR rises")
    print(f"  permittivity drop at surface = {drop*100:.1f} %")
aniso = (2 / np.sqrt(light) + 1 / np.sqrt(heavy)) / 3 * np.sqrt(mass) - 1
print(f"masses {light:.2f}, {heavy:.2f} me: vR changes by {aniso*100:.1f} %")
shift = donors / high.Nc / np.sqrt(8) * high.Vt
print(f"degeneracy: bulk Fermi level shift = {shift*1e3:.3f} meV")
path = mobility * mass * me / q * np.sqrt(3 * kB * high.T / (mass * me))
F_read = surface_field(high, V_read) * high.Vt / high.LD
print(f"mean free path = {path*1e9:.2f} nm; kT layer at read = "
      f"{high.Vt/F_read*1e9:.2f} nm")
print(f"energy gained per free path at -1 V = {F*path*1e3:.1f} meV; "
      f"gap = {gap} eV")
heat = J_low * 1e4 * V_read * np.pi * radius / (4 * kappa)
print(f"self-heating, low state, {radius*1e6:.0f} um disc = {heat:.1e} K")
print(f"358 K, same mobility and eps: J(358)/J(300) = {J_hot/J_high:.1f}")
print("all good")
```

Running it gives:

```
inputs: N=1.0e+18 cm^-3, eps_r=300, mu=6 cm2/Vs, m=1.5 me
bands=3, L=400 nm, T=300 K, barriers=0.9, 0.7 eV, read=0.2 V
thermal voltage = 25.852 mV
Nc = 1.383e+20 cm^-3
emission velocity vR = 2.196e+06 cm/s
Debye length = 20.70 nm; scaled v = 29.32
current unit qDN/LD = 1.200e+04 A/cm2
Vbi high, low = 0.7726, 0.5726 V
mesh M=400: first, last spacing = 0.158, 3.15 nm; Gummel loops 3
V=0: one-way emission current = 3.698e-08 A/cm2
V=0: largest edge |J|, density form = 1.3e-10 A/cm2
V=0: rounding unit eps*gross flux = 3.1e-11 A/cm2
V=0: contact J / one-way = -8.4e-16
V=0, M=100: contact J / one-way: SG 3.1e-15, central -8.240e-02
V=0: false J for 10 meV mismatch = -3.544e-09 A/cm2
read: J = 1.50531e-05 A/cm2, resistor sum = 1.50531e-05 A/cm2
read: relative spread, s form 1.8e-13, density form 1.4e-05
-0.2 V: relative spread, s form 1.3e-13, density form 2.3e-02
stale u (1e-8): spread/J, s form 2.0e-08, density form 7.8e+00
-1 V, M=25: lowest n/N, SG 7.5e-14, central -1.5e-02
collocation J = 1.505315e-05 A/cm2
M=25: J error -5.71e-04, spread 3.5e-15
M=100: J error -3.56e-05, spread 3.5e-14
M=200: J error -8.91e-06, spread 1.1e-13
M=400: J error -2.23e-06, spread 1.8e-13
mesh order = 2.000
high state V=-1.0 V: J = -1.0442e-08 A/cm2
high state V=-0.2 V: J = -8.2605e-09 A/cm2
high state V=+0.1 V: J = 3.3108e-07 A/cm2
high state V=+0.2 V: J = 1.5053e-05 A/cm2
high state V=+0.3 V: J = 6.5934e-04 A/cm2
high state V=+0.4 V: J = 2.8098e-02 A/cm2
closed form: worst relative difference = 3.3e-05
pure emission J / J = 5.623; infinite vR J / J = 1.216
low state read J = 2.8086e-02 A/cm2; on/off = 1865.8
exp(barrier change/kT) = 2290.1
V=+0.2 V: surface field = 0.0812 MV/cm, diffusion velocity = 4.751e+05 cm/s
  image lowering static, optical = 6.2, 48.4 meV
  exp(lowering/kT) static, optical = 1.27, 6.49
  WKB tunnelling (light mass) adds 64 % to emission, 7.4 % to J if only vR rises
  permittivity drop at surface = 2.0 %
V=-1.0 V: surface field = 0.1452 MV/cm, diffusion velocity = 8.644e+05 cm/s
  image lowering static, optical = 8.3, 64.7 meV
  exp(lowering/kT) static, optical = 1.38, 12.20
  WKB tunnelling (light mass) adds 115 % to emission, 17.8 % to J if only vR rises
  permittivity drop at surface = 6.0 %
masses 0.70, 6.96 me: vR changes by 13.3 %
degeneracy: bulk Fermi level shift = 0.066 meV
mean free path = 0.49 nm; kT layer at read = 3.18 nm
energy gained per free path at -1 V = 7.1 meV; gap = 3.2 eV
self-heating, low state, 50 um disc = 2.2e-04 K
358 K, same mobility and eps: J(358)/J(300) = 102.5
all good
```
